# Does a perfect reflectivity fit fix a film's porosity profile?: a numerical check

```python
"""
Result under test: for a film on a substrate, the kinematic specular intensity
    R(q) = (4 pi r_e)^2 |F(q)|^2 / q^4,   F(q) = integral g(z) exp(iqz) dz,
is unchanged when the density gradient g = d(rho)/dz is reversed in depth.
The density then becomes rho_s - rho(L-z), and the porosity becomes
2 - rho_s/rho_w - phi(L-z).  Exact wave optics lifts this degeneracy.
Symbols: z depth (nm, into the sample), q wavevector transfer (1/nm),
rho electron density (1/nm^3), rho_s substrate, rho_w pore-free film wall,
phi porosity, L film thickness, r_e classical electron radius (nm).
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import least_squares, minimize_scalar
from scipy.special import erf

r_e = constants.value("classical electron radius") * 1e9
a_si = constants.value("lattice parameter of silicon") * 1e9
rho_s = 8 * 14 / a_si**3
rho_w = 450.0
L = 60.0
coupling = 4 * np.pi * r_e
q_c = np.sqrt(4 * coupling * rho_s)


def density(z, stack):
    """Layer densities joined by error-function interfaces."""
    edges, values, widths = stack
    steps = np.diff(np.concatenate(([0.0], values)))
    total = 0.0
    for edge, step, width in zip(edges, steps, widths):
        total = total + 0.5 * step * (1 + erf((z - edge) / (np.sqrt(2) * width)))
    return total


def step_amplitude(q, stack):
    """Analytic Fourier transform of the gradient of the layered density."""
    edges, values, widths = stack
    steps = np.diff(np.concatenate(([0.0], values)))
    return sum(s * np.exp(1j * q * e - 0.5 * (q * w)**2)
               for e, s, w in zip(edges, steps, widths))


def quadrature_amplitude(q, stack):
    """Transform of the numerically differentiated density."""
    z = np.linspace(-4, L + 4, 3401)
    g = np.gradient(density(z, stack), z)
    return np.exp(1j * np.outer(q, z)) @ g * (z[1] - z[0])


def exact_reflectivity(q, stack, scale=1.0, bottom=L + 4, dz=0.1):
    """Layer recursion including refraction and all multiple reflections."""
    q = np.atleast_1d(q)
    count = int(round((bottom + 4) / dz))
    z = -4 + dz * (np.arange(count) + 0.5)
    rho = np.concatenate(([0.0], density(z, stack), [stack[1][-1]])) * scale
    k = np.sqrt((q[None, :]**2 / 4 - coupling * rho[:, None]).astype(complex))
    fresnel = (k[:-1] - k[1:]) / (k[:-1] + k[1:])
    phase = np.exp(2j * k * dz)
    r = fresnel[-1]
    for j in range(count - 1, -1, -1):
        x = r * phase[j + 1]
        r = (fresnel[j] + x) / (1 + fresnel[j] * x)
    return np.abs(r)**2


def wave_equation_reflectivity(q, stack):
    """Direct integration of the wave equation from substrate to vacuum."""
    k = q / 2
    k_sub = np.sqrt(complex(k**2 - coupling * rho_s))

    def slope(z, y):
        return [y[1], -(k**2 - coupling * density(z, stack)) * y[0]]

    sol = solve_ivp(slope, (L + 4, -4), [1 + 0j, 1j * k_sub], method="DOP853",
                    rtol=1e-9, atol=1e-11, max_step=0.2)
    psi, dpsi = sol.y[:, -1]
    return abs((1j * k * psi - dpsi) / (1j * k * psi + dpsi))**2


def relative_difference(a, b):
    return np.sqrt(np.mean((a - b)**2) / np.mean(a**2))


def rms(x):
    return np.sqrt(np.mean(x**2))


# The film, its gradient-reversed twin, and the film merely turned over.
phi_skin, phi_bulk = 0.10, 0.25
phi_sum = 2 - rho_s / rho_w
phi_twin_top, phi_twin_bottom = phi_sum - phi_bulk, phi_sum - phi_skin
wall = lambda phi: rho_w * (1 - phi)
film = ([0, 10, L], [wall(phi_skin), wall(phi_bulk), rho_s], [0.5, 1.0, 0.3])
twin = ([0, 50, L], [wall(phi_twin_top), wall(phi_twin_bottom), rho_s],
        [0.3, 1.0, 0.5])
turned = ([0, 50, L], [wall(phi_bulk), wall(phi_skin), rho_s], [0.5, 1.0, 0.3])
assert 0 < phi_twin_top < 1 and 0 < phi_twin_bottom < 1
z_test = np.linspace(-3, L + 3, 500)
assert np.allclose(density(z_test, twin), rho_s - density(L - z_test, film),
                   atol=1e-8)

# Kinematic intensities from the definition.
q_kin = np.linspace(0.02, 3, 400)
F_film, F_twin, F_turned = (quadrature_amplitude(q_kin, s)
                            for s in (film, twin, turned))
I_film, I_twin, I_turned = (abs(F)**2 for F in (F_film, F_twin, F_turned))
kin_twin = np.max(abs(I_film - I_twin)) / rho_s**2
kin_turned = relative_difference(I_film, I_turned)
assert kin_twin < 1e-9
assert np.max(abs(F_twin - np.exp(1j * q_kin * L) * F_film.conj())) < 1e-7 * rho_s
assert np.max(abs(F_film - step_amplitude(q_kin, film))) < 2e-3 * rho_s
assert kin_turned > 0.05

# Autocorrelation: depth-space overlap against inversion of the intensity.
z_fine = np.arange(-70, 135, 0.02)
q_fine = np.arange(0, 16, 0.01)
separations = (10.0, 50.0, 60.0)
patterson = []
for stack in (film, twin):
    g = np.gradient(density(z_fine, stack), z_fine)
    intensity = abs(step_amplitude(q_fine, stack))**2
    row = []
    for s in separations:
        shift = int(round(s / 0.02))
        direct = np.sum(g[:-shift] * g[shift:]) * 0.02
        inverse = np.trapezoid(intensity * np.cos(q_fine * s), q_fine) / np.pi \
            if hasattr(np, "trapezoid") else \
            np.trapz(intensity * np.cos(q_fine * s), q_fine) / np.pi
        assert abs(direct - inverse) < 5e-3 * abs(direct)
        row.append(inverse)
    patterson.append(row)
assert np.allclose(patterson[0], patterson[1], rtol=1e-6)

# Layer recursion against the wave equation, then its weak-density limit.
for q in (0.33, 0.8, 2.0):
    r_ode = np.sqrt(wave_equation_reflectivity(q, film))
    r_rec = np.sqrt(exact_reflectivity(q, film)[0])
    assert abs(r_ode - r_rec) < 4e-3 * q_c**2 / (4 * q**2)
q_weak = np.linspace(0.5, 3, 300)
weak = 1e-4
envelope = (coupling * rho_s / q_weak**2)**2
born = (coupling / q_weak**2)**2 * abs(step_amplitude(q_weak, film))**2
assert np.max(abs(exact_reflectivity(q_weak, film, weak) / weak**2 - born)
              / envelope) < 1e-2
lifting = [rms((exact_reflectivity(q_weak, film, e)
                - exact_reflectivity(q_weak, twin, e)) / (e**2 * envelope))
           for e in (0.01, 0.005)]
scaling = lifting[0] / lifting[1]
assert abs(scaling - 2) < 0.1

# Exact reflectivities of the twins at full density.
q_grid = np.arange(0.1, 3.0001, 0.003)
R_film = exact_reflectivity(q_grid, film)
R_twin = exact_reflectivity(q_grid, twin)
log_diff = np.log(R_film / R_twin)
wavelength = 0.154
divergence_deg = 0.01
sigma_q = 4 * np.pi / wavelength * np.radians(divergence_deg) / np.sqrt(8 * np.log(2))
smear = lambda R: gaussian_filter1d(R, sigma_q / 0.003, mode="nearest")
log_smeared = np.log(smear(R_film) / smear(R_twin))
windows = ((0.1, 0.3), (0.35, 0.5), (0.5, 1.0), (1.0, 2.0), (2.0, 3.0))
pick = lambda lo, hi: (q_grid >= lo) & (q_grid < hi)
assert np.max(abs(log_diff[pick(0.5, 1.0)])) > 0.05

# Refit of the wrong layer order to the exact reflectivity of the film.
q_fit = np.arange(0.1, 3.0001, 0.01)
target = np.log(exact_reflectivity(q_fit, film, bottom=66))


def wrong_model(p):
    total, lower, top, bottom, w0, w1, w2 = p
    return ([0, total - lower, total], [wall(top), wall(bottom), rho_s],
            [w0, w1, w2])


def misfit(p):
    return np.log(exact_reflectivity(q_fit, wrong_model(p), bottom=66)) - target


start = np.array([L, 10, phi_twin_top, phi_twin_bottom, 0.3, 1.0, 0.5])
low = np.array([57, 4, 0.05, 0.28, 0.1, 0.1, 0.1])
high = np.array([62, 20, 0.27, 0.45, 1.0, 2.0, 1.0])
fit = least_squares(misfit, start, bounds=(low, high), x_scale=high - low,
                    max_nfev=15)
rms_before, rms_after = rms(misfit(start)), rms(fit.fun)

# Uniform twins: refraction shifts their fringe minima.
phi_u = 0.35
order = 19
minima = []
for phi in (phi_u, phi_sum - phi_u):
    uniform = ([0, L], [wall(phi), rho_s], [0.4, 0.4])
    predicted = np.sqrt((order * np.pi / L)**2 + 4 * coupling * wall(phi))
    found = minimize_scalar(lambda q: exact_reflectivity(q, uniform)[0],
                            bounds=(predicted - 0.025, predicted + 0.025),
                            method="bounded", options={"xatol": 1e-6}).x
    assert abs(found - predicted) < 1e-3
    minima.append((found, predicted))
shift_found = minima[1][0] - minima[0][0]
shift_predicted = minima[1][1] - minima[0][1]
assert abs(shift_found / shift_predicted - 1) < 0.1

# Absorption, with rough ratios of absorptive to refractive index parts.
ratio_film, ratio_si = 0.01, 0.023


def absorbing(stack):
    values = np.array(stack[1], dtype=complex)
    values[:-1] *= 1 - 1j * ratio_film
    values[-1] *= 1 - 1j * ratio_si
    return (stack[0], values, stack[2])


abs_kin = relative_difference(abs(step_amplitude(q_kin, absorbing(film)))**2,
                              abs(step_amplitude(q_kin, absorbing(twin)))**2)
abs_log = np.log(exact_reflectivity(q_grid, absorbing(film)) / R_film)
# A rough dispersion correction of 0.25 electron per silicon atom.
dispersion_shift = rho_s * 0.25 / 14 / rho_w

# A known metal cap on either candidate breaks the reversal symmetry.
# Here it also sets the film's top interface width, which widens the twin's.
cap_thickness, cap_density = 2.0, 1500.0


def capped(stack):
    return ([-cap_thickness] + stack[0], [cap_density] + stack[1],
            [0.5, 0.5] + stack[2][1:])


cap_diff = relative_difference(abs(step_amplitude(q_kin, capped(film)))**2,
                               abs(step_amplitude(q_kin, capped(twin)))**2)
assert cap_diff > 0.005

mean_film = (10 * phi_skin + 50 * phi_bulk) / L
mean_twin = (50 * phi_twin_top + 10 * phi_twin_bottom) / L
print(f"classical electron radius: {r_e:.4e} nm")
print(f"silicon density rho_s: {rho_s:.1f} electrons/nm^3")
print(f"wall density rho_w: {rho_w:.0f} electrons/nm^3")
print(f"silicon critical wavevector: {q_c:.4f} 1/nm")
print(f"film thickness: {L:.0f} nm; skin 10 nm, remainder 50 nm")
print(f"film porosity, skin / remainder: {100*phi_skin:.1f} / {100*phi_bulk:.1f} %")
print(f"sum of twin porosities: {100*phi_sum:.1f} %")
print(f"twin porosity, top 50 nm / bottom 10 nm: "
      f"{100*phi_twin_top:.1f} / {100*phi_twin_bottom:.1f} %")
print(f"mean porosity, film / twin: {100*mean_film:.1f} / {100*mean_twin:.1f} %")
for name, stack in (("film", film), ("twin", twin)):
    steps = np.diff(np.concatenate(([0.0], stack[1])))
    print(f"{name} densities: " + ", ".join(f"{v:.1f}" for v in stack[1])
          + "; steps: " + ", ".join(f"{v:.1f}" for v in steps) + " 1/nm^3")
    print(f"{name} interface widths, top to bottom: {stack[2]} nm")
print(f"kinematic, largest |F|^2 difference of twins / rho_s^2: {kin_twin:.1e}")
print(f"kinematic, relative rms change, film turned over: {kin_turned:.3f}")
for i, s in enumerate(separations):
    print(f"autocorrelation at {s:.0f} nm, film / twin: "
          f"{patterson[0][i]:.4e} / {patterson[1][i]:.4e} nm^-7")
print(f"twin difference relative to kinematic envelope, ratio when weak density doubles: {scaling:.3f}")
print("exact twins, difference of ln R (rms, max on a coarse q grid that misses narrow minima; max after resolution):")
for lo, hi in windows:
    m = pick(lo, hi)
    print(f"  q {lo:.2f}-{hi:.2f} 1/nm: {rms(log_diff[m]):.4f}, "
          f"{np.max(abs(log_diff[m])):.4f}; {np.max(abs(log_smeared[m])):.4f}")
print(f"wavelength {wavelength} nm, divergence {divergence_deg} deg FWHM")
print(f"resolution, standard deviation in q: {sigma_q:.4f} 1/nm")
print(f"lowest exact R of film on the coarse q grid, for q up to 3 1/nm: {R_film.min():.2e}")
print(f"wrong order, rms ln R misfit before / after refit: "
      f"{rms_before:.4f} / {rms_after:.4f}")
print(f"largest ln R misfit after refit: {np.max(abs(fit.fun)):.4f}")
print(f"refit thickness, total / bottom layer: {fit.x[0]:.2f} / {fit.x[1]:.2f} nm")
print(f"refit porosity, top / bottom: {100*fit.x[2]:.1f} / {100*fit.x[3]:.1f} %")
print("refit interface widths: " + ", ".join(f"{w:.2f}" for w in fit.x[4:]) + " nm")
print(f"uniform twins, porosity: {100*phi_u:.1f} / {100*(phi_sum-phi_u):.1f} %")
print(f"uniform twins, minimum of odd order {order}: "
      f"{minima[0][0]:.4f} / {minima[1][0]:.4f} 1/nm")
print(f"their shift, exact / refraction formula: "
      f"{shift_found:.5f} / {shift_predicted:.5f} 1/nm")
print(f"rough absorption ratios, film / silicon: {ratio_film} / {ratio_si}")
print(f"kinematic twin difference with absorption, relative rms: {abs_kin:.2e}")
print(f"largest ln R change by absorption on the coarse q grid, which misses narrow minima, q<0.35 / q>0.5 1/nm: "
      f"{np.max(abs(abs_log[q_grid < 0.35])):.3f} / "
      f"{np.max(abs(abs_log[q_grid > 0.5])):.3f}")
print(f"twin porosity shift by silicon dispersion: -{100*dispersion_shift:.1f} points")
print(f"metal cap: {cap_thickness:.0f} nm, {cap_density:.0f} electrons/nm^3")
print(f"kinematic twin difference with cap, relative rms: {cap_diff:.4f}")
print("no test failed")
```

Output:

```
classical electron radius: 2.8179e-06 nm
silicon density rho_s: 699.2 electrons/nm^3
wall density rho_w: 450 electrons/nm^3
silicon critical wavevector: 0.3147 1/nm
film thickness: 60 nm; skin 10 nm, remainder 50 nm
film porosity, skin / remainder: 10.0 / 25.0 %
sum of twin porosities: 44.6 %
twin porosity, top 50 nm / bottom 10 nm: 19.6 / 34.6 %
mean porosity, film / twin: 22.5 / 22.1 %
film densities: 405.0, 337.5, 699.2; steps: 405.0, -67.5, 361.7 1/nm^3
film interface widths, top to bottom: [0.5, 1.0, 0.3] nm
twin densities: 361.7, 294.2, 699.2; steps: 361.7, -67.5, 405.0 1/nm^3
twin interface widths, top to bottom: [0.3, 1.0, 0.5] nm
kinematic, largest |F|^2 difference of twins / rho_s^2: 4.0e-15
kinematic, relative rms change, film turned over: 0.375
autocorrelation at 10 nm, film / twin: -9.7547e+03 / -9.7547e+03 nm^-7
autocorrelation at 50 nm, film / twin: -9.3281e+03 / -9.3281e+03 nm^-7
autocorrelation at 60 nm, film / twin: 1.0021e+05 / 1.0021e+05 nm^-7
twin difference relative to kinematic envelope, ratio when weak density doubles: 2.002
exact twins, difference of ln R (rms, max on a coarse q grid that misses narrow minima; max after resolution):
  q 0.10-0.30 1/nm: 0.0000, 0.0000; 0.0001
  q 0.35-0.50 1/nm: 0.6629, 3.5168; 0.9106
  q 0.50-1.00 1/nm: 0.5000, 4.8493; 0.3460
  q 1.00-2.00 1/nm: 0.2132, 1.7645; 0.1469
  q 2.00-3.00 1/nm: 0.0407, 0.2671; 0.0720
wavelength 0.154 nm, divergence 0.01 deg FWHM
resolution, standard deviation in q: 0.0060 1/nm
lowest exact R of film on the coarse q grid, for q up to 3 1/nm: 3.03e-08
wrong order, rms ln R misfit before / after refit: 0.3054 / 0.2106
largest ln R misfit after refit: 3.0555
refit thickness, total / bottom layer: 60.01 / 9.98 nm
refit porosity, top / bottom: 20.8 / 28.0 %
refit interface widths: 0.28, 0.68, 0.48 nm
uniform twins, porosity: 35.0 / 9.6 %
uniform twins, minimum of odd order 19: 1.0155 / 1.0234 1/nm
their shift, exact / refraction formula: 0.00787 / 0.00793 1/nm
rough absorption ratios, film / silicon: 0.01 / 0.023
kinematic twin difference with absorption, relative rms: 2.94e-03
largest ln R change by absorption on the coarse q grid, which misses narrow minima, q<0.35 / q>0.5 1/nm: 1.269 / 1.549
twin porosity shift by silicon dispersion: -2.8 points
metal cap: 2 nm, 1500 electrons/nm^3
kinematic twin difference with cap, relative rms: 0.0576
no test failed
```
